**Logarithmic imprint from single-barrier charge injection**

The program tests the loop shift $V_{\rm imp}=-E_0d_i(1+r)\ln(1+t/t_0)$, where $E_0$ is the field scale of the injection current, $d_i$ the thickness of the interface layer, $r$ the film-to-layer capacitance ratio and $t_0$ the onset time. It asserts that the layer-field formula agrees with a discretized Poisson problem, and that frozen charge shifts both coercive voltages of a nonlinear model loop by the derived amount. Numerical time integration is asserted to reproduce the logarithm for a one-way exponential current, and the closed formula with its saturation when the reverse current is kept. Further assertions cover the barrier of two crossing parabolas, the local slope at the end time $\tau$, and the absence of equal shifts per decade for an ohmic current. For rough hafnium-zirconium oxide parameters at 300 K, the output shows a slope of 130 mV per decade well inside a window that runs from about 0.9 s to 6700 s, and a final shift of −0.54 V. A fuller rate, with barrier curvature, a finite number of sites and the field-dependent tunnelling barrier that applies to a hold with $P<0$, gives 125 mV in magnitude from 100 s to 1000 s, and the program asserts that this lies within 15% of the simple model. For a hold with $P>0$ the field raises the tunnelling barrier instead, and the same decade gives about 147 mV. The output also shows a layer field of 8.9 MV/cm in magnitude during the read pulse, above the assumed breakdown field of 6 MV/cm, which limits the example. The assumed value is probably generous for a layer of permittivity 40, so the initial hold field of 4.1 MV/cm may also be too high.

## Numerical check

```python
"""Logarithmic imprint from charge injection through a thin interface layer.

Result under test (Gaussian units), for a film held at polarization P, V = 0:
  loop shift = -E0*d_i*(1 + eps_f*d_i/(eps_i*d_f)) * log(1 + t/t0)
for an injection current j0*exp(E_i/E0), and its saturation when the
reverse current is kept, j = 2*j0*sinh(E_i/E0).
  d_i, eps_i : thickness and permittivity of the interface layer
  d_f, eps_f : thickness and permittivity of the ferroelectric film
  E_i        : field in the layer;  sigma : injected charge per area
  E0 = 2kT/(e*d_i) : field scale;   j0 : exchange current density
  t0, tau    : start and end of the logarithmic window
The numerical side works in SI units, the derived formulas in Gaussian units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# ---------- rough parameters, hafnium-zirconium oxide regime ----------
T_room, T_hot = 300.0, 358.15              # K
d_i, d_f = 1.2e-9, 10e-9                   # m
eps_i, eps_f = 40.0, 30.0
P = 0.16                                   # C/m^2
E_coercive = 1.0e8                         # V/m
E_breakdown = 6.0e8                        # V/m, assumed, probably generous for this permittivity
relax_eV, barrier_eV, mass_ratio = 3.4, 1.8, 0.4
site_density = 5e18                        # 1/m^2
attempt = 1e13                             # 1/s
V_read, t_read = -2.5, 1e-7                # V, s
e, kB = sc.e, sc.k

# ---------- unit conversion ----------
STATC = 10 * sc.c                          # statcoulomb per coulomb
STATV = sc.c / 1e6                         # volt per statvolt
di_cm, df_cm = d_i * 100, d_f * 100
P_g = P * STATC / 1e4                      # statC/cm^2

# ---------- discretized Poisson problem (SI) ----------
h = 1e-10
n_layer, n_film = round(d_i / h), round(d_f / h)
n_cells = n_layer + n_film
eps_cell = np.r_[np.full(n_layer, eps_i), np.full(n_film, eps_f)]
in_film = np.r_[np.zeros(n_layer), np.ones(n_film)]
matrix = (np.diag(eps_cell[1:] + eps_cell[:-1])
          - np.diag(eps_cell[1:-1], 1) - np.diag(eps_cell[1:-1], -1))
inverse = np.linalg.inv(matrix)


def stack_fields(pol, sigma, volt):
    """Fields (layer, film) in V/m from Gauss's law on every grid node."""
    source = -np.diff(pol * in_film)
    source[n_layer - 1] += sigma
    source = source * h / sc.epsilon_0
    source[0] += eps_cell[0] * volt
    phi = np.r_[volt, inverse @ source, 0.0]
    field = -np.diff(phi) / h
    return field[0], field[-1]


# ---------- derived formulas (Gaussian) ----------
eps_sum = eps_i + eps_f * di_cm / df_cm
a = 4 * np.pi / eps_sum
ratio_C = eps_f * di_cm / (eps_i * df_cm)


def layer_field_formula(pol, sigma, volt):
    pol_g, sig_g = pol * STATC / 1e4, sigma * STATC / 1e4
    return (4 * np.pi * (pol_g - sig_g) + eps_f * volt / STATV / df_cm) / eps_sum


def shift_formula(sigma):
    """Loop shift in volt for injected charge sigma in C/m^2."""
    return -4 * np.pi * sigma * STATC / 1e4 * di_cm / eps_i * STATV


kappa = np.sqrt(2 * mass_ratio * sc.m_e * barrier_eV * e) / sc.hbar


def kinetics(T):
    """E0 (statV/cm), j0 (A/m^2), t0 (s), tau (s), E_i0/E0."""
    E0 = 2 * kB * T * 1e7 / (e * STATC * di_cm)
    j0 = (e * site_density * attempt * np.exp(-2 * kappa * d_i)
          * np.exp(-relax_eV * e / (4 * kB * T)))
    j0_g = j0 * STATC / 1e4
    u0 = a * P_g / E0
    return E0, j0, E0 * np.exp(-u0) / (a * j0_g), E0 / (2 * a * j0_g), u0


E0_g, j0, t0, tau, u0 = kinetics(T_room)
slope_V = E0_g * di_cm * (1 + ratio_C) * STATV     # volt per e-fold of time
s0 = -np.log(np.tanh(u0 / 2))


def log_law(t):
    return -slope_V * np.log1p(t / t0)


def full_law(t):
    """Loop shift in volt with the reverse current kept."""
    E_now = E0_g * np.log(1 / np.tanh((t / tau + s0) / 2))
    return -(a * P_g - E_now) / a * 4 * np.pi * di_cm / eps_i * STATV


# ---------- test: electrostatics ----------
for pol, sig, volt in [(P, 0, 0), (P, 0.07, 0), (-P, 0.1, -2.0), (0.05, 0.02, 1.3)]:
    numeric = stack_fields(pol, sig, volt)[0]
    derived = layer_field_formula(pol, sig, volt) * STATV * 100
    assert abs(numeric - derived) < 1e-6 * 1e8

# ---------- test: rigid shift of a nonlinear switching loop ----------


def coercive_voltage(sign, sigma):
    def branch(E):
        return P * np.tanh((E - sign * E_coercive) / 2e7)

    def pol_at(volt):
        E = brentq(lambda x: stack_fields(branch(x), sigma, volt)[1] - x,
                   -2e9, 2e9, xtol=1e-2)
        return branch(E)
    return brentq(pol_at, -5, 5, xtol=1e-10)


sig_test = 0.09
Vc_plus, Vc_minus = coercive_voltage(1, 0.0), coercive_voltage(-1, 0.0)
for sign, before in ((1, Vc_plus), (-1, Vc_minus)):
    moved = coercive_voltage(sign, sig_test) - before
    assert abs(moved - shift_formula(sig_test)) < 1e-6

# ---------- test: barrier of two displaced parabolas ----------
relax, kT = relax_eV, kB * T_room / e              # eV


def crossing_energy(U):
    q = brentq(lambda x: relax * x**2 - relax * (x - 1)**2 + U, -2, 3)
    return relax * q**2


W0 = crossing_energy(0.0)
assert abs(W0 - relax / 4) < 1e-9
assert abs((crossing_energy(1e-3) - crossing_energy(-1e-3)) / 2e-3 + 0.5) < 1e-6
assert abs(crossing_energy(0.5) - (relax - 0.5)**2 / (4 * relax)) < 1e-9

# ---------- time integration with fields taken from the Poisson solver ----------
E_start = stack_fields(P, 0.0, 0.0)[0]
E_per_charge = E_start - stack_fields(P, 1.0, 0.0)[0]
E0_SI = 2 * kB * T_room / (e * d_i)


def integrate(current, times):
    """Injected charge (C/m^2) at the given times; current(E, sigma) in A/m^2."""
    def rate(t, y):
        sigma = y[0] * P
        return [current(E_start - E_per_charge * sigma, sigma) / P]
    run = solve_ivp(rate, (0, times[-1]), [0.0], method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert run.success
    return run.y[0] * P


def one_way(E, sigma):
    return j0 * np.exp(E / E0_SI)


def two_way(E, sigma):
    return 2 * j0 * np.sinh(E / E0_SI)


def ohmic(E, sigma):
    return one_way(E_start, 0) * E / E_start


times = np.array([1.0, 10.0, 100.0, 1e3, 1e4])
shift_one = shift_formula(integrate(one_way, times))
shift_two = shift_formula(integrate(two_way, times))
shift_ohm = shift_formula(integrate(ohmic, times))
assert np.max(np.abs(shift_one - log_law(times))) < 1e-6
assert np.max(np.abs(shift_two - full_law(times))) < 1e-6
decade_numeric = shift_two[3] - shift_two[2]
assert abs(decade_numeric / (-slope_V * np.log(10)) - 1) < 0.01

# local slope at the end of the window, by finite difference in log time
late = integrate(two_way, tau * np.exp([-0.02, 0.02]))
slope_ratio = -np.diff(shift_formula(late))[0] / 0.04 / slope_V
slope_ratio_formula = 1 / np.sinh(1 + s0)
assert abs(slope_ratio - slope_ratio_formula) < 1e-3

# saturation at full compensation
shift_final = shift_formula(P)
end_charge = integrate(two_way, np.array([20 * tau]))[0]
assert abs(end_charge / P - 1) < 1e-6

# an ohmic current with the same feedback does not give equal decades
ohm_decades = np.diff(shift_ohm)
assert ohm_decades[2] / ohm_decades[1] < 0.01

# ---------- extended rate: effects left out of the simple law, tunnel barrier for negative P ----------
energy = np.linspace(-3, 3, 6001)                   # eV from the Fermi level
fermi = 1 / (1 + np.exp(energy / kT))


def tunnel_exponent(U):
    root = quad(lambda x: np.sqrt(1 - U * x / barrier_eV), 0, 1)[0]
    return 2 * kappa * d_i * root


U_grid = np.linspace(-0.1, 0.7, 401)


def log_capture(U):
    return np.log(np.sum(fermi * np.exp(-(relax - U - energy)**2 / (4 * relax * kT))))


log_gain = np.array([log_capture(U) - log_capture(0.0)
                     + tunnel_exponent(0.0) - tunnel_exponent(U) for U in U_grid])
filling_end = P / (e * site_density)


def extended(E, sigma):
    U = E * d_i
    x = sigma / (e * site_density)
    back = x * (1 - filling_end) / filling_end * np.exp(-U / kT)
    return j0 * np.exp(np.interp(U, U_grid, log_gain)) * (1 - x - back)


shift_ext = shift_formula(integrate(extended, times))
decade_ext = shift_ext[3] - shift_ext[2]
assert abs(decade_ext / decade_numeric - 1) < 0.15

# ---------- sizes of other neglected effects ----------
U_start = E_start * d_i
E_film = stack_fields(P, 0.0, 0.0)[1]
C_i, C_f = sc.epsilon_0 * eps_i / d_i, sc.epsilon_0 * eps_f / d_f
rho_limit = tau / (d_f * (C_i + C_f)) * 100         # ohm cm
spacing = 1 / np.sqrt(P / e)
pair_eV = e / (4 * np.pi * sc.epsilon_0 * eps_i) * (
    1 / spacing - 1 / np.hypot(spacing, 2 * d_i))
sigma_held = integrate(two_way, np.array([1e3]))[0]
E_read, E_read_film = stack_fields(-P, sigma_held, V_read)
t_disturb = E0_SI / (E_per_charge * abs(two_way(E_read, 0)))
read_error = slope_V * np.log1p(t_read / t_disturb)
E0_hot, j0_hot, t0_hot, tau_hot, u0_hot = kinetics(T_hot)
slope_hot = E0_hot * di_cm * (1 + ratio_C) * STATV * np.log(10)

# ---------- printed numbers ----------
print(f"temperature {T_room:.0f} K; layer {d_i*1e9:.1f} nm; film {d_f*1e9:.0f} nm")
print(f"permittivity: layer {eps_i:.0f}, film {eps_f:.0f}")
print(f"polarization {P*100:.0f} uC/cm2; rough coercive field {E_coercive/1e8:.1f} MV/cm")
print(f"relaxation energy {relax_eV} eV; zero-field barrier {W0:.3f} eV")
print(f"tunnel barrier {barrier_eV} eV; mass {mass_ratio} m_e; kappa {kappa*1e-9:.3f} 1/nm")
print(f"site density {site_density/1e4:.1e} 1/cm2; attempt rate {attempt:.0e} 1/s")
print(f"tunnelling factor exp(-2 kappa d_i) = {np.exp(-2*kappa*d_i):.3e}")
print(f"capacitance ratio C_f/C_i = {ratio_C:.4f}")
print(f"initial layer field {E_start/1e8:.3f} MV/cm = {a*P_g:.4e} statV/cm")
print(f"initial voltage across layer {U_start:.4f} V")
print(f"initial film field {E_film/1e8:.3f} MV/cm")
print(f"field scale E0 = {E0_SI/1e8:.4f} MV/cm; E_i0/E0 = {u0:.3f}")
print(f"exchange current j0 = {j0/1e4:.3e} A/cm2")
print(f"initial current j(0) = {one_way(E_start, 0)/1e4:.3e} A/cm2")
print(f"charge scale E0/a = {E0_SI/E_per_charge*100:.3f} uC/cm2")
print(f"t0 = {t0:.3f} s; tau = {tau:.3e} s; tau/t0 = {tau/t0:.3e}")
print(f"slope {slope_V*1e3:.2f} mV per e-fold = {slope_V*np.log(10)*1e3:.1f} mV per decade")
print(f"simulated shift from 100 s to 1000 s: {decade_numeric*1e3:.1f} mV")
print(f"saturated shift {shift_final:.4f} V")
print(f"relative slope at tau: simulated {slope_ratio:.4f}, formula {slope_ratio_formula:.4f}")
print(f"coercive voltages before imprint {Vc_minus:.3f} V and {Vc_plus:.3f} V")
print(f"shift for test charge {sig_test*100:.0f} uC/cm2: {shift_formula(sig_test):.4f} V")
print("shift in V: time, log law, with reverse current, extended rate (barrier for negative P), ohmic")
for k, t in enumerate(times):
    print(f"  {t:7.0f} s  {log_law(t):.4f}  {shift_two[k]:.4f}"
          f"  {shift_ext[k]:.4f}  {shift_ohm[k]:.4f}")
print(f"extended rate (barrier for negative P), shift from 100 s to 1000 s: {decade_ext*1e3:.1f} mV")
print(f"tunnel exponent lowered by initial field in a hold with negative P: {tunnel_exponent(0)-tunnel_exponent(U_start):.3f}")
print(f"barrier curvature term U^2/(4 Lambda kT) at start: {U_start**2/(4*relax*kT):.3f}")
print(f"fraction of sites charged at saturation: {filling_end:.3f}")
print(f"film field / coercive field at start: {abs(E_film)/E_coercive:.3f}")
print(f"rough breakdown field {E_breakdown/1e8:.1f} MV/cm; layer/breakdown {E_start/E_breakdown:.3f}")
print(f"film resistivity at which leakage time equals tau: {rho_limit:.2e} ohm cm")
print(f"charge spacing {spacing*1e9:.2f} nm; pair energy {pair_eV*1e3:.1f} meV; kT {kT*1e3:.2f} meV")
print(f"read pulse {V_read} V for {t_read*1e9:.0f} ns after 1000 s hold")
print(f"  fields in read: layer {E_read/1e8:.2f}, film {E_read_film/1e8:.2f} MV/cm")
print(f"  injection time in read {t_disturb:.2e} s; shift error {read_error*1e3:.2f} mV")
print(f"at {T_hot:.2f} K: slope {slope_hot*1e3:.1f} mV per decade; j0 {j0_hot/1e4:.2e} A/cm2")
print(f"at {T_hot:.2f} K: t0 = {t0_hot:.3e} s; tau = {tau_hot:.2f} s; E_i0/E0 = {u0_hot:.3f}")
print("no test failed")
```

Output:

```
temperature 300 K; layer 1.2 nm; film 10 nm
permittivity: layer 40, film 30
polarization 16 uC/cm2; rough coercive field 1.0 MV/cm
relaxation energy 3.4 eV; zero-field barrier 0.850 eV
tunnel barrier 1.8 eV; mass 0.4 m_e; kappa 4.347 1/nm
site density 5.0e+14 1/cm2; attempt rate 1e+13 1/s
tunnelling factor exp(-2 kappa d_i) = 2.944e-05
capacitance ratio C_f/C_i = 0.0900
initial layer field 4.145 MV/cm = 1.3825e+04 statV/cm
initial voltage across layer 0.4974 V
initial film field -0.497 MV/cm
field scale E0 = 0.4309 MV/cm; E_i0/E0 = 9.619
exchange current j0 = 1.239e-10 A/cm2
initial current j(0) = 1.866e-06 A/cm2
charge scale E0/a = 1.663 uC/cm2
t0 = 0.892 s; tau = 6.710e+03 s; tau/t0 = 7.526e+03
slope 56.36 mV per e-fold = 129.8 mV per decade
simulated shift from 100 s to 1000 s: -129.2 mV
saturated shift -0.5421 V
relative slope at tau: simulated 0.8507, formula 0.8508
coercive voltages before imprint -1.090 V and 1.090 V
shift for test charge 9 uC/cm2: -0.3049 V
shift in V: time, log law, with reverse current, extended rate (barrier for negative P), ohmic
        1 s  -0.0424  -0.0424  -0.0453  -0.0597
       10 s  -0.1411  -0.1411  -0.1473  -0.3732
      100 s  -0.2665  -0.2665  -0.2727  -0.5421
     1000 s  -0.3958  -0.3957  -0.3978  -0.5421
    10000 s  -0.5255  -0.5163  -0.5128  -0.5421
extended rate (barrier for negative P), shift from 100 s to 1000 s: -125.1 mV
tunnel exponent lowered by initial field in a hold with negative P: 0.758
barrier curvature term U^2/(4 Lambda kT) at start: 0.704
fraction of sites charged at saturation: 0.200
film field / coercive field at start: 0.497
rough breakdown field 6.0 MV/cm; layer/breakdown 0.691
film resistivity at which leakage time equals tau: 2.09e+14 ohm cm
charge spacing 1.00 nm; pair energy 22.1 meV; kT 25.85 meV
read pulse -2.5 V for 100 ns after 1000 s hold
  fields in read: layer -8.89, film -1.43 MV/cm
  injection time in read 1.47e-05 s; shift error 0.38 mV
at 358.15 K: slope 154.9 mV per decade; j0 2.58e-08 A/cm2
at 358.15 K: t0 = 2.437e-02 s; tau = 38.48 s; E_i0/E0 = 8.057
no test failed
```
